# How long is the localization length of a 10 nm copper wire?: a numerical check

```python
"""Localization length of a thin metal wire: xi = (N + 1) * lb.

N  : transverse modes per spin; lb : elastic backscattering length, defined by
the classical conductance g = N / (1 + L / lb) in units of 2e^2/h.
Typical coherent conductance decays as exp(-2 L / xi).
With strong spin-orbit scattering xi = (4 N - 2) * lb (N = Kramers pairs).
The program tests the mode count, the scattering lengths, the localization law
(by products of random transfer matrices) and the effect of losing phase.
"""
import numpy as np
from scipy.constants import hbar, h, e, m_e, k as k_B

rng = np.random.default_rng(12345)

# ---------- inputs (round model values) ----------
width = 10e-9
density = 8.5e28
grain = 10e-9
refl = 0.3
phonon_path = 40e-9

# ---------- transverse modes ----------
kF = (3 * np.pi**2 * density) ** (1 / 3)
vF = hbar * kF / m_e
idx = np.arange(1, int(kF * width / np.pi) + 2)
kt2 = (np.pi / width) ** 2 * (idx[:, None] ** 2 + idx[None, :] ** 2)
is_open = kt2 < kF**2
N = int(is_open.sum())
N_area = kF**2 * width**2 / (4 * np.pi)
N_smooth = N_area - kF * 4 * width / (4 * np.pi) + 0.25
assert abs(N / N_smooth - 1) < 0.02

# backscattering length over Drude path: mode average of 2 cos(theta)
mode_ratio = np.mean(2 * np.sqrt(1 - kt2[is_open] / kF**2))
assert abs(mode_ratio / (4 / 3) - 1) < 0.02

# ---------- diffuse surface scattering in a square wire ----------
surface_factor = 1.5 * (np.log(1 + np.sqrt(2)) + (1 - np.sqrt(2)) / 3)
pts = (np.arange(80) + 0.5) / 80
X, Y = np.meshgrid(pts, pts)
phis = (np.arange(240) + 0.5) * 2 * np.pi / 240
chord = 0.0
for phi in phis:
    c, s = np.cos(phi), np.sin(phi)
    to_x = ((1 - X) if c > 0 else X) / abs(c)
    to_y = ((1 - Y) if s > 0 else Y) / abs(s)
    chord += np.minimum(to_x, to_y).mean() / len(phis)
theta = (np.arange(2000) + 0.5) * np.pi / 2000
flight = chord / np.sin(theta)
surface_numeric = 3 * np.sum(
    0.5 * np.sin(theta) * np.cos(theta) ** 2 * flight) * np.pi / 2000
assert abs(surface_numeric / surface_factor - 1) < 0.005

# ---------- row of partly reflecting planes, with and without phase ----------
planes = 20
T_inc = 1 - refl
lnT = np.full(4000, np.log(1 - refl))
for _ in range(planes - 1):
    T_inc = T_inc * (1 - refl) / (1 - (1 - T_inc) * refl)
    R_now = -np.expm1(lnT)
    phase = np.exp(2j * np.pi * rng.random(lnT.size))
    lnT = (lnT + np.log(1 - refl)
           - 2 * np.log(np.abs(1 - np.sqrt(R_now * refl) * phase)))
lb_grain = grain * (1 - refl) / refl
assert abs(T_inc * (1 + planes * grain / lb_grain) - 1) < 1e-10
lnT_coherent = lnT.mean()
assert abs(lnT_coherent - planes * np.log(1 - refl)) < 0.3
assert np.exp(lnT_coherent) < 0.05 * T_inc


# ---------- random transfer matrices of thin slices ----------
def make_slices(beta, n, strength, count):
    """Flux-conserving, time-reversal-symmetric slices with n channels."""
    sign = 1 if beta == 1 else -1
    g = rng.normal(size=(count, n, n)) + 1j * rng.normal(size=(count, n, n))
    g /= np.sqrt(2)
    b = (g + sign * g.transpose(0, 2, 1)) * np.sqrt(strength / (2 * (n + sign)))
    gen = np.zeros((count, 2 * n, 2 * n), complex)
    gen[:, :n, n:] = b
    gen[:, n:, :n] = b.conj().transpose(0, 2, 1)
    one = np.eye(2 * n)
    return np.linalg.solve(one - gen / 2, one + gen / 2)


def conductance(M, n):
    """Sum of transmission probabilities for each transfer matrix."""
    return np.sum(np.abs(np.linalg.inv(M[:, n:, n:])) ** 2, axis=(1, 2))


def xi_over_lb(beta, pairs, copies=100, steps=2000, skip=400):
    """Inverse smallest growth exponent, in backscattering lengths."""
    n = pairs if beta == 1 else 2 * pairs
    Q = rng.normal(size=(copies, 2 * n, n)) + 0j
    Q = np.linalg.qr(Q)[0]
    growth, reflections = 0.0, []
    for step in range(1, steps + 1):
        M = make_slices(beta, n, 0.04, copies)
        Q = M @ Q
        if step % 10 == 0:
            reflections.append(1 - conductance(M, n).mean() / n)
        if step % 5 == 0:
            Q, R = np.linalg.qr(Q)
            if step > skip:
                d = np.log(np.abs(np.diagonal(R, axis1=1, axis2=2)))
                last = d[:, -1:] if beta == 1 else d[:, -2:]
                growth += last.mean()
    r = np.mean(reflections)
    return (r / (1 - r)) * (steps - skip) / growth


localization = []
for beta, pairs in ((1, 2), (1, 4), (4, 2)):
    found = xi_over_lb(beta, pairs)
    law = beta * pairs + 2 - beta
    localization.append((beta, pairs, found, law))
    # sampling error about 3 percent, finite slice strength a few percent
    assert abs(found / law - 1) < 0.15, (beta, pairs, found, law)

# interference correction of a coherent segment shorter than xi,
# without spin-orbit scattering (which reverses the sign)
segment = []
for n in (4, 8):
    total = np.broadcast_to(np.eye(2 * n, dtype=complex), (1000, 2 * n, 2 * n))
    reflections = []
    for _ in range(50):
        M = make_slices(1, n, 0.04, 1000)
        reflections.append(1 - conductance(M, n).mean() / n)
        total = M @ total
    r = np.mean(reflections)
    classical = n / (1 + 50 * r / (1 - r))
    correction = conductance(total, n).mean() - classical
    segment.append((n, classical, correction))
    assert -1 / 3 < correction < 0, (n, correction)

# ---------- copper wire ----------
# Adding scattering rates is an approximation: it somewhat overestimates the
# combined backscattering length and xi, and underestimates the resistance.
path_surface = surface_factor * width
lb_surface = 4 / 3 * path_surface
lb = 1 / (1 / lb_surface + 1 / lb_grain)
xi_surface = (N + 1) * lb_surface
xi = (N + 1) * lb
xi_so = (4 * N - 2) * lb
path_elastic = 0.75 * lb
diffusion = vF * path_elastic / 3
tau_phi = phonon_path / vF
L_phi = np.sqrt(diffusion * tau_phi)
g_segment = N / (1 + L_phi / lb)
tau_needed = xi**2 / diffusion
T_scale = hbar / (k_B * tau_needed)
R_quantum = h / (2 * e**2)
lb_room = 1 / (1 / lb + 1 / (4 / 3 * phonon_path))
L_long = 100e-6
R_room = R_quantum * (1 + L_long / lb_room) / N
assert xi > 100 * phonon_path > 100 * L_phi

print(f"wire width: {width*1e9:.0f} nm")
print(f"electron density: {density:.2e} m^-3")
print(f"grain spacing: {grain*1e9:.0f} nm; boundary reflectivity: {refl:.1f}")
print(f"phonon mean free path at room temperature: {phonon_path*1e9:.0f} nm")
print(f"Fermi wavenumber: {kF*1e-9:.2f} nm^-1")
print(f"Fermi velocity: {vF:.3e} m/s")
print(f"modes per spin, counted: {N}")
print(f"modes, area term only: {N_area:.1f}; with edge terms: {N_smooth:.1f}")
print(f"mode average of 2cos(theta): {mode_ratio:.4f} (large-wire 4/3)")
print(f"surface path / width, formula: {surface_factor:.4f}")
print(f"surface path / width, quadrature: {surface_numeric:.4f}")
print(f"surface Drude path: {path_surface*1e9:.2f} nm")
print(f"surface backscattering length: {lb_surface*1e9:.2f} nm")
print(f"grain backscattering length: {lb_grain*1e9:.2f} nm")
print(f"combined backscattering length: {lb*1e9:.2f} nm")
print(f"combined elastic Drude path: {path_elastic*1e9:.2f} nm")
for beta, pairs, found, law in localization:
    print(f"xi/lb, beta={beta}, N={pairs}: simulated {found:.2f}, law {law}")
print(f"localization length without spin-orbit scattering, surfaces only: {xi_surface*1e6:.1f} um")
print(f"localization length xi without spin-orbit scattering, surfaces and grains: {xi*1e6:.1f} um")
print(f"same with strong spin-orbit scattering: {xi_so*1e6:.1f} um")
print(f"classical conductance at L = xi without spin-orbit scattering: {N/(1+xi/lb):.3f} x 2e^2/h")
print(f"diffusion constant (elastic): {diffusion*1e4:.1f} cm^2/s")
print(f"phonon scattering time: {tau_phi*1e15:.1f} fs")
print(f"coherence length at room temperature, if each phonon event destroys the phase: {L_phi*1e9:.1f} nm")
print(f"xi / coherence length: {xi/L_phi:.0f}")
print(f"xi / phonon path: {xi/phonon_path:.0f}")
print(f"conductance of one coherent segment: {g_segment:.0f} x 2e^2/h")
print(f"bound on relative interference correction: {1/g_segment:.1e}")
for n, classical, correction in segment:
    print(f"test segment N={n}: classical g {classical:.3f}, "
          f"correction {correction:.3f}")
print(f"{planes} planes, phase lost: transmission {T_inc:.4f}")
print(f"{planes} planes, coherent: typical transmission "
      f"{np.exp(lnT_coherent):.2e}")
print(f"coherence time needed for localization without spin-orbit scattering: {tau_needed*1e9:.1f} ns")
print(f"needed time / phonon time: {tau_needed/tau_phi:.1e}")
print(f"indicative temperature scale without spin-orbit scattering: {T_scale*1e3:.3f} mK")
print(f"resistance quantum h/2e^2: {R_quantum/1e3:.2f} kohm")
print(f"backscattering length with phonons: {lb_room*1e9:.2f} nm")
print(f"room-temperature resistance of {L_long*1e6:.0f} um: "
      f"{R_room/1e3:.1f} kohm")
print(f"coherent factor exp(-2L/xi) without spin-orbit scattering for {L_long*1e6:.0f} um: "
      f"{np.exp(-2*L_long/xi):.1e}")
print("tests ok")
```

Running it gives:

```
wire width: 10 nm
electron density: 8.50e+28 m^-3
grain spacing: 10 nm; boundary reflectivity: 0.3
phonon mean free path at room temperature: 40 nm
Fermi wavenumber: 13.60 nm^-1
Fermi velocity: 1.575e+06 m/s
modes per spin, counted: 1432
modes, area term only: 1472.4; with edge terms: 1429.3
mode average of 2cos(theta): 1.3238 (large-wire 4/3)
surface path / width, formula: 1.1150
surface path / width, quadrature: 1.1151
surface Drude path: 11.15 nm
surface backscattering length: 14.87 nm
grain backscattering length: 23.33 nm
combined backscattering length: 9.08 nm
combined elastic Drude path: 6.81 nm
xi/lb, beta=1, N=2: simulated 2.93, law 3
xi/lb, beta=1, N=4: simulated 5.08, law 5
xi/lb, beta=4, N=2: simulated 6.02, law 6
localization length without spin-orbit scattering, surfaces only: 21.3 um
localization length xi without spin-orbit scattering, surfaces and grains: 13.0 um
same with strong spin-orbit scattering: 52.0 um
classical conductance at L = xi without spin-orbit scattering: 0.999 x 2e^2/h
diffusion constant (elastic): 35.7 cm^2/s
phonon scattering time: 25.4 fs
coherence length at room temperature, if each phonon event destroys the phase: 9.5 nm
xi / coherence length: 1366
xi / phonon path: 325
conductance of one coherent segment: 699 x 2e^2/h
bound on relative interference correction: 1.4e-03
test segment N=4: classical g 1.334, correction -0.079
test segment N=8: classical g 2.668, correction -0.087
20 planes, phase lost: transmission 0.1045
20 planes, coherent: typical transmission 8.48e-04
coherence time needed for localization without spin-orbit scattering: 47.4 ns
needed time / phonon time: 1.9e+06
indicative temperature scale without spin-orbit scattering: 0.161 mK
resistance quantum h/2e^2: 12.91 kohm
backscattering length with phonons: 7.76 nm
room-temperature resistance of 100 um: 116.2 kohm
coherent factor exp(-2L/xi) without spin-orbit scattering for 100 um: 2.1e-07
tests ok
```
